**Quasi-chemical approximation against exact sums for an adsorbate row**

The program tests the result that the quasi-chemical approximation gives the exact equilibrium pair probabilities, isotherm and free energy of an infinite row with nearest-neighbour energy $w$. Here $\theta$ is the coverage, $z$ the activity, $\eta=e^{-w/kT}$, and $p_{ab}$ the probability of an ordered neighbour pair. It asserts agreement of the closed formulas with sums over all configurations of a 16-site ring, for attraction and repulsion, within a tolerance set by the finite ring; the largest deviation is $1.5\times10^{-6}$. It also asserts the island count, the variational minimum, the three-site factorisation and the desorption rate. A master equation with supply and desorption but no diffusion reaches the same steady state, whereas desorption from a full row without supply does not follow the mass-action law. For a model Ge(001) dimer row at 600 K and $\theta=0.75$, the output gives $z=0.764$ and, if the row stays in equilibrium during growth, a growth rate of 0.15 nm/min. Trial couplings of −0.01 eV across rows or between second neighbours each lower the desorption rate by about a quarter, while a barrier lower by 0.05 eV raises it 2.6 times.

## Numerical verification

```python
# RESULT UNDER TEST
# For a row of sites with nearest-neighbour energy w, the quasi-chemical
# approximation (QCA) gives the exact equilibrium pair probabilities,
# isotherm and free energy of the infinite row.
# theta : coverage; z : activity including the site binding energy
# eta   : exp(-w/kT); p11, p01, p00 : ordered neighbour-pair probabilities
# R     : sqrt(1 - 4 theta (1-theta)(1-eta))
# lam   : leading transfer-matrix eigenvalue; r : second / leading eigenvalue
# k0    : desorption rate of an adsorbate without neighbours
# Example: hydrogen pairs on a Ge(001) dimer row, one dimer = one site.
import numpy as np
from math import comb, lgamma
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix

K_EV = k_B / q_e


def qca(theta, eta):
    """Closed-form QCA: R, p11, p01, p00, z, lam, r."""
    R = np.sqrt(1 - 4 * theta * (1 - theta) * (1 - eta))
    p01 = 2 * theta * (1 - theta) / (1 + R)
    d = R + 1 - 2 * theta
    return (R, theta - p01, p01, 1 - theta - p01,
            4 * theta * (1 - theta) / d**2, (1 + R) / d, (R - 1) / (R + 1))


def pair_entropy(theta, p01):
    p11, p00 = theta - p01, 1 - theta - p01
    return (-p11 * np.log(p11) - 2 * p01 * np.log(p01) - p00 * np.log(p00)
            + theta * np.log(theta) + (1 - theta) * np.log(1 - theta))


def mean_field_z(theta, beta_w):
    return theta / (1 - theta) * np.exp(2 * beta_w * theta)


def all_states(n):
    return (np.arange(2**n)[:, None] >> np.arange(n)) & 1


def ring_neighbours(occ):
    return np.roll(occ, 1, axis=1) + np.roll(occ, -1, axis=1)


def ring_sum(n, eta, z):
    """Explicit sum over every configuration of a ring."""
    occ = all_states(n)
    right = np.roll(occ, -1, axis=1)
    left = np.roll(occ, 1, axis=1)
    weight = z**occ.sum(1) * eta**(occ * right).sum(1)
    Z = weight.sum()
    prob = weight / Z
    number = occ.sum(1)
    mean = prob @ number
    return dict(theta=mean / n, lnZ=np.log(Z) / n,
                p11=prob @ (occ * right).mean(1),
                p00=prob @ ((1 - occ) * (1 - right)).mean(1),
                p111=prob @ (left * occ * right).mean(1),
                p101=prob @ (left * (1 - occ) * right).mean(1),
                rate=prob @ (occ * eta**(-1.0 * (left + right))).mean(1),
                var=(prob @ (number - mean)**2) / n)


# ---------------- example inputs ----------------
T = 600.0          # K
w = -0.05          # eV, attraction between neighbouring occupied dimers
E0 = 1.6           # eV, desorption barrier of an isolated hydrogen pair
nu = 1e13          # 1/s
theta = 0.75
a_ge = 0.566       # nm, rough lattice constant of Ge
kT = K_EV * T
eta = np.exp(-w / kT)
R, p11, p01, p00, z, lam, r = qca(theta, eta)

# ---------------- QCA against explicit sums over configurations ----------
N = 16
worst = 0.0
eta_rep = np.exp(-0.1 / kT)
for eta_c, z_c in [(eta, 0.3), (eta, 1.0), (eta_rep, 3.0), (eta_rep, 30.0)]:
    s = ring_sum(N, eta_c, z_c)
    Rc, a11, a01, a00, az, alam, ar = qca(s["theta"], eta_c)
    tol = 50 * abs(ar)**N + 1e-10        # finite-ring error is of order r^N
    root = np.sqrt((1 - z_c * eta_c)**2 + 4 * z_c)
    theta_iso = 0.5 * (1 + (z_c * eta_c - 1) / root)
    errors = [a11 - s["p11"], a00 - s["p00"], np.log(az / z_c),
              np.log(alam) - s["lnZ"], theta_iso - s["theta"],
              a11**2 / s["theta"] - s["p111"],
              a01**2 / (1 - s["theta"]) - s["p101"]]
    assert max(map(abs, errors)) < tol
    rate_qca = s["theta"] * ((a01 + a11 / eta_c) / s["theta"])**2
    assert abs(rate_qca / s["rate"] - 1) < tol
    worst = max(worst, max(map(abs, errors)))

# finite-ring correction, and number fluctuations = 1/(d ln z/d theta)
small = ring_sum(6, eta, z)
assert abs(small["lnZ"] - np.log(lam) - np.log(1 + r**6) / 6) < 1e-12
big = ring_sum(N, eta, z)
assert abs(big["var"] - theta * (1 - theta) * R) < 1e-7
h = 1e-5
slope = np.log(qca(theta + h, eta)[4] / qca(theta - h, eta)[4]) / (2 * h)
assert abs(slope * theta * (1 - theta) * R - 1) < 1e-7

# ---------------- counting and the variational principle ----------------
occ = all_states(12)
number = occ.sum(1)
islands = (occ * (1 - np.roll(occ, -1, axis=1))).sum(1)
for M in range(1, 12):
    for m in range(1, min(M, 12 - M) + 1):
        counted = int(np.sum((number == M) & (islands == m)))
        assert counted * m == 12 * comb(M - 1, m - 1) * comb(11 - M, m - 1)


def ln_comb(n, m):
    return lgamma(n + 1) - lgamma(m + 1) - lgamma(n - m + 1)


n_big = 10**6
M, m = round(n_big * theta), round(n_big * p01)
ln_count = (np.log(n_big / m) + ln_comb(M - 1, m - 1)
            + ln_comb(n_big - M - 1, m - 1)) / n_big
assert abs(ln_count - pair_entropy(theta, p01)) < 1e-4   # ln(N)/N terms

best = minimize_scalar(
    lambda x: w / kT * (theta - x) - pair_entropy(theta, x),
    bounds=(1e-9, 1 - theta - 1e-9), method="bounded",
    options={"xatol": 1e-11})
assert abs(best.x - p01) < 1e-6                          # flat minimum
beta_f = w / kT * p11 - pair_entropy(theta, p01)
assert abs(beta_f - theta * np.log(z) + np.log(lam)) < 1e-12

rng = np.random.default_rng(1)
exact = np.array([[p00, p01], [p01, p11]])
exact_cond = exact / exact.sum(1)[:, None]
for _ in range(200):
    t = rng.uniform(0.05, 0.95)
    x = rng.uniform(0.02, 0.98) * min(t, 1 - t)
    trial = np.array([[1 - t - x, x], [x, t - x]])
    cond = trial / trial.sum(1)[:, None]
    excess = (w / kT * (t - x) - pair_entropy(t, x)
              - t * np.log(z) + np.log(lam))
    assert excess > -1e-12
    assert abs(excess - np.sum(trial * np.log(cond / exact_cond))) < 1e-10

# ---------------- mean field condenses, the exact row does not -----------
T_false = abs(w) / (2 * K_EV)
for factor, rises in [(0.9, False), (1.1, True)]:
    bw = w / (K_EV * T_false * factor)
    assert (mean_field_z(0.505, bw) > mean_field_z(0.495, bw)) == rises
    assert qca(0.505, np.exp(-bw))[4] > qca(0.495, np.exp(-bw))[4]

# ---------------- a lattice with loops breaks the mass-action law --------
occ = all_states(16)
grid = occ.reshape(-1, 4, 4)
pairs = (grid * np.roll(grid, 1, 1) + grid * np.roll(grid, 1, 2)).sum((1, 2))
weight = eta**(pairs - 2.0 * occ.sum(1))     # activity of half coverage
prob = weight / weight.sum()
t_sq, s11 = prob @ occ.mean(1), prob @ pairs / 32
torus_ratio = s11 * (1 - 2 * t_sq + s11) / (t_sq - s11)**2 / eta
assert abs(t_sq - 0.5) < 1e-10 and abs(torus_ratio - 1) > 0.02


# ---------------- kinetics of a row without diffusion --------------------
def immobile_row(n, supply, t_end, stop=None):
    """Master equation from a full ring; time unit 1/k0.
    Returns coverage, p11, p00 and desorption rate per site."""
    occ = all_states(n)
    loss = eta**(-1.0 * ring_neighbours(occ))
    rates = np.where(occ == 1, loss, supply)
    source = np.repeat(np.arange(2**n), n)
    target = source ^ np.tile(1 << np.arange(n), 2**n)
    gain = coo_matrix((rates.ravel(), (target, source)),
                      shape=(2**n, 2**n)).tocsr()
    out = rates.sum(1)
    cover = occ.mean(1)
    start = np.zeros(2**n)
    start[-1] = 1.0
    events = None
    if stop is not None:
        def events(t, p):
            return cover @ p - stop
        events.terminal = True
    sol = solve_ivp(lambda t, p: gain @ p - out * p, (0, t_end), start,
                    method="DOP853", rtol=1e-9, atol=1e-12, events=events)
    assert sol.success
    p = sol.y[:, -1] if stop is None else sol.y_events[0][0]
    right = np.roll(occ, -1, axis=1)
    return (cover @ p, p @ (occ * right).mean(1),
            p @ ((1 - occ) * (1 - right)).mean(1), p @ (occ * loss).mean(1))


steady = immobile_row(10, z, 80.0)
assert np.allclose(steady, (theta, p11, p00, z * (1 - theta)), atol=2e-6)
frozen = immobile_row(10, 0.0, 50.0, stop=theta)
frozen8 = immobile_row(8, 0.0, 50.0, stop=theta)
assert np.allclose(frozen, frozen8, atol=1e-4)           # size-converged
frozen_ratio = frozen[1] * frozen[2] / (theta - frozen[1])**2 / eta
assert abs(frozen_ratio - 1) > 0.01


# ---------------- neglected couplings at the same coverage ---------------
def activity_at(target, ln_weight):
    """Activity at which d(ln partition sum per site)/d(ln z) = target."""
    step = 1e-4

    def gap(u):
        up, down = ln_weight(np.exp(u + step)), ln_weight(np.exp(u - step))
        return (up - down) / (2 * step) - target
    return np.exp(brentq(gap, -6, 6, xtol=1e-11))


def ln_strip(zz, w_across):
    """Six coupled rows, periodic across, infinite along."""
    col = all_states(6)
    across = (col * np.roll(col, 1, axis=1)).sum(1)
    c = np.sqrt(zz**col.sum(1) * np.exp(-w_across / kT * across))
    matrix = np.outer(c, c) * eta**(col @ col.T)
    return np.log(np.linalg.eigvalsh(matrix)[-1]) / 6


def ln_second(zz, w_second):
    matrix = np.zeros((4, 4))
    for a in (0, 1):
        for b in (0, 1):
            for c in (0, 1):
                matrix[2 * a + b, 2 * b + c] = (
                    zz**c * eta**(b * c) * np.exp(-w_second / kT * a * c))
    return np.log(np.linalg.eigvals(matrix).real.max())


def ln_open(zz, n):
    edge = np.array([1, np.sqrt(zz)])
    matrix = np.array([[1, np.sqrt(zz)], [np.sqrt(zz), zz * eta]])
    return np.log(edge @ np.linalg.matrix_power(matrix, n - 1) @ edge) / n


def broken_matrix(zz, e_pair):
    """Dimer empty, one H left, one H right, or paired."""
    single = np.sqrt(zz * np.exp(-e_pair / kT))
    c = np.sqrt([1, single, single, zz])
    matrix = np.outer(c, c)
    matrix[3, 3] *= eta
    return matrix


assert abs(activity_at(theta, lambda u: ln_strip(u, 0.0)) / z - 1) < 1e-6
assert abs(activity_at(theta, lambda u: ln_second(u, 0.0)) / z - 1) < 1e-6
w_extra, e_pair, n_row, dE = -0.01, 0.3, 50, 0.05
z_strip = activity_at(theta, lambda u: ln_strip(u, w_extra))
z_second = activity_at(theta, lambda u: ln_second(u, w_extra))
z_open = activity_at(theta, lambda u: ln_open(u, n_row))
z_broken = activity_at(theta, lambda u: np.log(
    np.linalg.eigvalsh(broken_matrix(u, e_pair))[-1]))
dimer = np.linalg.eigh(broken_matrix(z_broken, e_pair))[1][:, -1]**2
assert abs(dimer[3] + (dimer[1] + dimer[2]) / 2 - theta) < 1e-6

# ---------------- worked example and output ----------------
k0 = nu * np.exp(-E0 / kT)
rate = k0 * z * (1 - theta)
z_mf = mean_field_z(theta, w / kT)


def growth(desorption):
    """nm/min; two H pairs leave per Ge, one Ge per dimer adds a/8."""
    return desorption / 2 * a_ge / 8 * 60


def pct(new, old):
    return 100 * (new / old - 1)


print(f"Temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Neighbour energy w = {w:.3f} eV, w/kT = {w/kT:.4f}")
print(f"Isolated-pair barrier = {E0:.2f} eV, prefactor = {nu:.1e} 1/s")
print(f"Ge lattice constant (rough) = {a_ge:.3f} nm")
print(f"Coverage theta = {theta:.2f}")
print(f"eta = {eta:.4f}, R = {R:.4f}")
print(f"p11 = {p11:.4f}, p01 = {p01:.4f}, p00 = {p00:.4f}")
print(f"Random-row p11 = {theta**2:.4f}")
print(f"Activity z = {z:.4f}, mean-field z = {z_mf:.4f}")
print(f"Eigenvalue lambda = {lam:.4f}, ratio r = {r:.4f}")
print(f"d ln z / d theta = {slope:.4f}")
print(f"Free energy per site f/kT = {beta_f:.4f}, ln lambda = {np.log(lam):.4f}")
print(f"Isolated-pair desorption rate k0 = {k0:.4f} 1/s")
print(f"Supply rate per empty dimer = {k0*z:.4f} 1/s")
print(f"H2 desorption rate per dimer = {rate:.5f} 1/s")
print(f"Growth rate = {growth(rate):.4f} nm/min")
print(f"Mean-field error in activity = {pct(z_mf, z):.2f} %")
print(f"False mean-field condensation temperature = {T_false:.1f} K")
print("theta | p11 | z | mean-field z | growth rate (nm/min)")
for t in (0.10, 0.25, 0.50, 0.75, 0.90):
    q = qca(t, eta)
    print(f"{t:.2f} | {q[1]:.4f} | {q[4]:.4f} | "
          f"{mean_field_z(t, w/kT):.4f} | {growth(k0*q[4]*(1-t)):.4f}")
print(f"Largest QCA error against 16-site ring sums = {worst:.1e}")
print(f"4x4 torus, fixed activity, mean coverage one half: p11 p00/(p01^2 eta) = {torus_ratio:.4f}")
print("Neglected effects: change of desorption rate at the same coverage")
print(f"Across-row coupling {w_extra:.2f} eV: {pct(z_strip, z):.2f} %")
print(f"Second-neighbour coupling {w_extra:.2f} eV: {pct(z_second, z):.2f} %")
print(f"Open row of {n_row} dimers ({n_row*a_ge/np.sqrt(2):.1f} nm): "
      f"{pct(z_open, z):.2f} %")
print(f"Broken pairs, pairing energy {e_pair:.1f} eV: "
      f"{pct(z_broken*dimer[0], z*(1-theta)):.2f} %")
print(f"Fraction of dimers with a single H = {dimer[1]+dimer[2]:.4f}")
print(f"No diffusion, desorbing from a full row: "
      f"{pct(frozen[3], z*(1-theta)):.2f} %")
print(f"Same row: p11 = {frozen[1]:.4f}, p11 p00/(p01^2 eta) = "
      f"{frozen_ratio:.4f}")
print(f"Barrier lower by {dE:.2f} eV: rate times {np.exp(dE/kT):.3f}")
print("success")
```

It prints:

```
Temperature = 600 K, kT = 0.05170 eV
Neighbour energy w = -0.050 eV, w/kT = -0.9670
Isolated-pair barrier = 1.60 eV, prefactor = 1.0e+13 1/s
Ge lattice constant (rough) = 0.566 nm
Coverage theta = 0.75
eta = 2.6302, R = 1.4908
p11 = 0.5994, p01 = 0.1506, p00 = 0.0994
Random-row p11 = 0.5625
Activity z = 0.7639, mean-field z = 0.7033
Eigenvalue lambda = 2.5139, ratio r = 0.1971
d ln z / d theta = 3.5774
Free energy per site f/kT = -1.1238, ln lambda = 0.9218
Isolated-pair desorption rate k0 = 0.3636 1/s
Supply rate per empty dimer = 0.2777 1/s
H2 desorption rate per dimer = 0.06944 1/s
Growth rate = 0.1474 nm/min
Mean-field error in activity = -7.93 %
False mean-field condensation temperature = 290.1 K
theta | p11 | z | mean-field z | growth rate (nm/min)
0.10 | 0.0203 | 0.0849 | 0.0916 | 0.0589
0.25 | 0.0994 | 0.1892 | 0.2055 | 0.1095
0.50 | 0.3093 | 0.3802 | 0.3802 | 0.1467
0.75 | 0.5994 | 0.7639 | 0.7033 | 0.1474
0.90 | 0.8203 | 1.7035 | 1.5786 | 0.1315
Largest QCA error against 16-site ring sums = 1.5e-06
4x4 torus, fixed activity, mean coverage one half: p11 p00/(p01^2 eta) = 1.2956
Neglected effects: change of desorption rate at the same coverage
Across-row coupling -0.01 eV: -24.89 %
Second-neighbour coupling -0.01 eV: -24.23 %
Open row of 50 dimers (20.0 nm): 2.68 %
Broken pairs, pairing energy 0.3 eV: 0.47 %
Fraction of dimers with a single H = 0.0235
No diffusion, desorbing from a full row: -3.81 %
Same row: p11 = 0.6095, p11 p00/(p01^2 eta) = 1.2846
Barrier lower by 0.05 eV: rate times 2.630
success
```
